\section*{Appendix: Periodic-orbit trace formula of the golden-ratio rectangle and its response to change}

\paragraph{Model and trace formula.}
An electron in a two-dimensional layer of a model semiconductor has the assumed effective mass $m_*=0.2\,m_e$. It moves freely inside a rectangle with sides $a$ and $b$, and its wave function vanishes on the walls. Spin is not counted. With $\varepsilon=\hbar^2k^2/2m_*$ the levels are
\begin{equation}
k_{mn}^2=\pi^2\left(\frac{m^2}{a^2}+\frac{n^2}{b^2}\right),\qquad m,n=1,2,\dots
\end{equation}
For a summand $f(m,n)$ even in both indices,
\begin{equation}
\sum_{m,n\ge1}f=\frac14\Big[\sum_{m,n\in\mathbb Z}f(m,n)-\sum_{m\in\mathbb Z}f(m,0)-\sum_{n\in\mathbb Z}f(0,n)+f(0,0)\Big].
\end{equation}
Take $f=\delta(k^2-k_{mn}^2)$ and apply Poisson summation to each sum. In the double sum, the integral over the directions of the wave vector gives $J_0$. In each single sum, the two points $\pm k$ give a cosine. The last term sits at $k=0$. Hence the density per unit $k^2$, for $k>0$ and in the sense of distributions, is
\begin{equation}
\rho=\frac{ab}{4\pi}\sum_{M,N\in\mathbb Z}J_0(kL_{MN})-\frac{1}{4\pi k}\sum_{M\in\mathbb Z}\big[a\cos(2kMa)+b\cos(2kMb)\big],
\end{equation}
with $L_{MN}=2\sqrt{M^2a^2+N^2b^2}$, the lengths of the periodic orbits. For $kL\to\infty$, $J_0(kL)\to\sqrt{2/(\pi kL)}\,\cos(kL-\pi/4)$, which is the Berry--Tabor form with amplitude of order $(kL)^{-1/2}$ relative to the area term.

\paragraph{Density in an energy window.}
Weight each level with $W=y^pe^{-y}/p!$, where $y=p\,\varepsilon/\varepsilon_0$ and $p=20$. The weight peaks at $\varepsilon_0$, and $\int_0^\infty W\,dy=1$, so $D=(p/\varepsilon_0)\sum W$ is a density per unit energy. Let $k_0^2=2m_*\varepsilon_0/\hbar^2$, $\alpha=k_0^2a^2/p$ and $\beta=k_0^2b^2/p$. Integrating the trace formula against $W$ gives
\begin{equation}
D=\frac{p}{\varepsilon_0}\,(A-B),\qquad A=\frac{\sqrt{\alpha\beta}}{4\pi}\sum_{M,N}F(M^2\alpha+N^2\beta),
\end{equation}
\begin{equation}
B=\frac{1}{4\sqrt\pi}\sum_M\big[\sqrt\alpha\,G(M^2\alpha)+\sqrt\beta\,G(M^2\beta)\big],
\end{equation}
\begin{equation}
F(z)=e^{-z}L_p(z),\qquad G(z)=\frac{(-1)^p}{4^p\,p!}\,e^{-z}H_{2p}(\sqrt z),
\end{equation}
with Laguerre and Hermite polynomials $L_p$ and $H_{2p}$ (physicists' convention). The weight vanishes at $k=0$, so the point term drops out. As a function of real $m,n$ it is a polynomial times a Gaussian, so these sums converge absolutely.

\paragraph{Question.}
Let $b=50$ nm, $a=\varphi b$ with $\varphi=(1+\sqrt5)/2$, and $\varepsilon_0=2$ meV. How does $D$ respond if, one at a time,
\begin{enumerate}
\item the rectangle becomes a square of equal area;
\item the window peak moves to 3 meV;
\item the wave function is replaced on all walls by its normal derivative as the quantity that vanishes?
\end{enumerate}

\paragraph{Reasoning.}
Keep the constant terms and the orbits that run once along a side, that is, $F(0)$, $F(\alpha)$, $F(\beta)$ and the corresponding $G$.

(1) In the golden rectangle $F(\alpha)$ and $F(\beta)$ are both negative: both bouncing orbits lower $A$. The square has side $\sqrt\varphi\,b$, and its four terms with $M^2+N^2=1$ share one argument $\gamma=\varphi\beta$, where $F$ is positive. The constant part of $A$ stays fixed with the area, so $A$ rises. The edge sum opposes this, because $G$ changes from negative at $\alpha$ and $\beta$ to positive at $\gamma$. The gain in $A$ is the larger, and $D$ rises.

(2) The constant part of $pA/\varepsilon_0$ equals $m_*ab/(2\pi\hbar^2)$ and does not depend on energy. At the new peak $F(\alpha)$ and $F(\beta)$ are both positive, so the area part rises. The edge deduction also grows, but by less. $D$ rises.

(3) The indices now start at zero. In the counting identity the two single sums therefore enter with a plus sign. $A$ is unchanged, $-B$ becomes $+B$, and $D$ rises by $2pB/\varepsilon_0$. The sign also follows without orbits: levels with one zero index are added, and their weights are positive.

\paragraph{Calculation.}
The full sums give $D=0.979$ meV$^{-1}$ for the starting case. The changes, in meV$^{-1}$, are as follows. The first three columns of numbers use the short orbits; the last uses the full sums.

\begin{center}
\begin{tabular}{lrrrr}
\hline
Change & area part & edge part & short orbits & full $\Delta D$\\
\hline
(1) square & $1.05$ & $-0.517$ & $0.537$ & $0.439$\\
(2) higher peak & $0.802$ & $-0.252$ & $0.550$ & $0.382$\\
(3) wall condition & $0$ & $0.629$ & $0.629$ & $0.632$\\
\hline
\end{tabular}
\end{center}

All three signs agree with the reasoning. Relative to the starting density, the full responses are $44.9$, $39.0$ and $64.5$ per cent. Direct summation of $W$ over the levels reproduces all four densities. The difference between the last two columns is the contribution of the diagonal and repeated orbits.